# Thermal Hartree-Fock Is Not Exact for One Electron

**What dimensions and symmetry require**

Take two sites, one orbital on each, and the Hubbard Hamiltonian

$$H=-t\sum_\sigma\left(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .$$

With the temperature this gives three energies, $t$, $U$ and $kT$. On dimensional grounds the free energy must have the form $F=t\,\phi(kT/t,\,U/t)$. If the dimer holds exactly one electron, no site is ever doubly occupied, the $U$ term vanishes on every allowed state, and the second argument drops out. The levels are $-t$ and $+t$, each twofold by spin, so

$$F_{\rm can}=-kT\ln\left(2e^{t/kT}+2e^{-t/kT}\right)=-kT\ln\left[4\cosh(t/kT)\right].$$

Symmetry fixes a second point. $H$ is unchanged when up and down spins are exchanged, and the thermal trace weights both equally, so the mean spin is zero at every $T>0$. Any theory of this electron whose free energy depends on $U$, or which gives it a mean spin, is in error.

**The belief and its appeal**

The belief is that Hartree-Fock is exact for one electron at any temperature, because exchange cancels the interaction of the electron with itself. At $T=0$ this is right. The direct term $J_{ii}$ of the occupied orbital equals its exchange term $K_{ii}$, nothing else is occupied, and minimizing the energy reproduces the one-electron Schrödinger equation. Thermal Hartree-Fock keeps the same energy expression and the same cancellation, and it merely lets the occupations become fractional. It seems that nothing could go wrong.

What goes wrong is visible once the trial state is written down.

**Where the interaction comes back**

Thermal Hartree-Fock minimizes the free energy over density operators

$$\Gamma=\frac{1}{Z}\exp\Big(-\sum_i\eta_i n_i\Big),\qquad n_i=c_i^\dagger c_i ,$$

where both the orbitals and the numbers $\eta_i$ may vary. Only the mean particle number is prescribed. The exponential is a product of one factor per orbital, so the orbitals are filled independently, with probabilities $f_i=1/(e^{\eta_i}+1)$. Hence $\langle n_in_j\rangle=f_if_j$ for $i\neq j$.

The interaction is $W=\tfrac12\sum_{ijkl}\langle ij|v|kl\rangle c_i^\dagger c_j^\dagger c_lc_k$. Since $\Gamma$ is diagonal in the occupations, a term contributes only if it refills the orbitals it empties. For $k=i$, $l=j$ the operators give $n_in_j$; for $k=j$, $l=i$ one anticommutation gives $-n_in_j$. The case $i=j$ is absent because $c_i^\dagger c_i^\dagger=0$. Therefore

$$E_{\rm int}=\sum_{i<j}f_if_j\,w_{ij},\qquad w_{ij}=J_{ij}-K_{ij}.$$

For a repulsion $v>0$,

$$w_{ij}=\tfrac12\int\!\!\int v(1,2)\,\big|\varphi_i(1)\varphi_j(2)-\varphi_j(1)\varphi_i(2)\big|^2\ge0 ,$$

as expanding the square shows: the two squared terms give $J_{ij}$ together, the cross terms give $-K_{ij}$.

The self-terms have indeed cancelled. The cross terms between different, partly filled orbitals in general have not. In the dimer the on-site repulsion gives $J=K$, and so $w=0$, for two orbitals of the same spin, but $w=U/2$ for two bonding or antibonding orbitals of opposite spin. The total weight of the cross terms for mean number one follows from $\left(\sum_if_i\right)^2=1$:

$$\sum_{i<j}f_if_j=\tfrac12\Big(1-\sum_if_i^2\Big)=\tfrac12\sum_if_i(1-f_i)=\tfrac12\,{\rm Var}(N).$$

The last step holds because independent occupations add their variances. This weight is the mean number of electron pairs in $\Gamma$. It vanishes when one orbital has $f=1$ and the rest are empty, and in no other case. So a "one-electron" state with fractional $f_i$ is a mixture of states with zero, one and two electrons, and with more when three or more orbitals are partly filled, and the interaction energy belongs to the components with two or more.

**Two exact answers to compare with**

A fair defence is that a system exchanging electrons with a reservoir really does contain two-electron states. Thermal Hartree-Fock must then be compared with the exact grand canonical state of mean number one,

$$\rho=\frac{e^{-(H-\mu N)/kT}}{Z},\qquad F_{\rm gc}=-kT\ln Z+\mu .$$

For any density operator with mean number one define $F[\Gamma]={\rm Tr}\,\Gamma H+kT\,{\rm Tr}\,\Gamma\ln\Gamma$. Let $p_a$ and $q_b$ be the eigenvalues of $\Gamma$ and $\rho$. Since $\ln x\ge1-1/x$,

$${\rm Tr}\,\Gamma(\ln\Gamma-\ln\rho)=\sum_{ab}|\langle a|b\rangle|^2p_a\ln\frac{p_a}{q_b}\ge\sum_{ab}|\langle a|b\rangle|^2(p_a-q_b)=0 .$$

Inserting $\ln\rho=-(H-\mu N)/kT-\ln Z$ and multiplying by $kT$ gives $F[\Gamma]\ge F_{\rm gc}$, with equality only for $\Gamma=\rho$. Two consequences follow.

First, $F_{\rm HF}>F_{\rm gc}$ for the dimer at $T>0$, because $\ln\rho$ contains the product $n_{i\uparrow}n_{i\downarrow}$ and $\ln\Gamma$ does not. Second, the canonical one-electron state is itself an admissible $\Gamma$, so $F_{\rm gc}\le F_{\rm can}$. The error relative to the canonical result,

$$F_{\rm HF}-F_{\rm can}=(F_{\rm HF}-F_{\rm gc})+(F_{\rm gc}-F_{\rm can}),$$

is a positive mean-field part plus a part, never positive, from letting the number fluctuate. Its sign is not fixed in advance. For $U=0$ the first part vanishes and the second remains.

For $t=1$ eV and $U=3$ eV, round model values, the case $kT=0.3$ eV gives $F_{\rm HF}=-1.065$, $F_{\rm gc}=-1.263$ and $F_{\rm can}=-1.208$ eV. The two parts are $+0.198$ and $-0.054$ eV, so Hartree-Fock lies $0.144$ eV above the canonical value. At $kT=2$ eV the parts are $+0.125$ and $-1.420$ eV, and it lies $1.295$ eV below. The curves must cross in between, but equal free energies there do not make the states equal.

**The self-consistent levels**

For fixed orbitals, independent occupations have the entropy $S=-k\sum_i[f_i\ln f_i+(1-f_i)\ln(1-f_i)]$. Setting the derivative of $E-TS-\mu\sum_if_i$ to zero gives

$$\varepsilon_i+kT\ln\frac{f_i}{1-f_i}-\mu=0,\qquad \varepsilon_i=h_{ii}+\sum_{j\ne i}f_jw_{ij},$$

which is the Fermi function $f_i=1/(e^{(\varepsilon_i-\mu)/kT}+1)$. A rotation of the orbitals leaves $S$ unchanged, so $E$ must be stationary under it. Mixing orbitals $i$ and $j$ changes $E$ to first order by an amount proportional to $f_i-f_j$ times the mean-field matrix element between them, so that element vanishes whenever $f_i\ne f_j$. Among orbitals with equal $f$ every orthonormal basis describes the same state. The diagonal elements $\varepsilon_i$ must then be equal in each such basis, which makes the element vanish there too. The mean-field matrix is thus diagonal in the same orbitals. The levels depend on the occupations, which depend on the levels. This nonlinearity can produce a transition.

**One electron that magnetizes**

Consider solutions with equal density on both sites. Let $N_\uparrow=(1+s)/2$ and $N_\downarrow=(1-s)/2$, where $s$ is the spin polarization. Each site holds $N_\sigma/2$ electrons of spin $\sigma$, and the two sites together give

$$E_{\rm int}=2U\,\frac{N_\uparrow}{2}\,\frac{N_\downarrow}{2}=\frac{U}{8}(1-s^2).$$

Let $A(n)$ be the free energy of $n$ noninteracting electrons of one spin on the levels $\mp t$. Then

$$F(s)=\frac U8(1-s^2)+A\Big(\frac{1+s}2\Big)+A\Big(\frac{1-s}2\Big).$$

Expanding about $n=\tfrac12$, the odd powers cancel and the even ones double:

$$F(s)=F(0)+\Big(\frac{A''}4-\frac U8\Big)s^2+\frac{A''''}{192}s^4+\dots$$

The first factor comes from $2\cdot\frac12\cdot\frac14$, the second from $2\cdot\frac1{24}\cdot\frac1{16}$. The unpolarized state stops being a minimum when $A''(\tfrac12)=U/2$. Since $A'(n)$ is the chemical potential $\mu_0$ of these free electrons,

$$\frac1{A''}=\frac{dn}{d\mu_0}=\frac1{kT}\sum_{\pm}f_\pm(1-f_\pm),$$

and the condition reads

$$\frac{U}{2kT}\left[f_b(1-f_b)+f_a(1-f_a)\right]=1,$$

with $f_b$ and $f_a$ the bonding and antibonding occupations per spin.

They follow from $f_b+f_a=\tfrac12$. Write $z=e^{\mu_0/kT}$ and $c=2\cosh(t/kT)$. Adding the two Fermi functions over a common denominator gives

$$\frac{cz+2z^2}{1+cz+z^2}=\frac12\;\Rightarrow\;3z^2+cz-1=0\;\Rightarrow\;z=\frac{-c+\sqrt{c^2+12}}6 .$$

As $T\to0$, $f_b\to\frac12$ and $f_a\to0$. The bracket tends to $\frac14$, and the left side of the condition grows as $U/(8kT)$. As $T\to\infty$ both occupations tend to $\frac14$, the bracket to $\frac38$, and the left side to zero. It therefore passes through one at some temperature for every $U>0$, however small. For $U\ll t$ the crossing lies where the bracket is still $\frac14$, so $kT_c\to U/8$.

For the example, $kT_c=0.3828$ eV, or about $4440$ K, close to $U/8=0.375$ eV. The occupations there are $f_b=0.49476$ and $f_a=0.00524$. The bracket is $0.24997+0.00521=0.25518$, and $3/(2\times0.38278)\times0.25518=1.000$, as required.

Below this temperature Hartree-Fock gives a single electron a spontaneous magnetization: $s=0.49$ at $kT=0.35$ eV and $0.95$ at $0.2$ eV. Symmetry demands zero. Runs from random complex, noncollinear starting states at $kT=0.2$, $0.3$ and $0.45$ eV found no lower solution. For other ratios $U/t$ a different pattern might order first, but the paramagnet is still unstable just below the temperature that the condition above gives for that ratio.

The number content of the state at $T_c$ shows what is interacting. The probability of no electron at all is $(1-f_b)^2(1-f_a)^2=0.253$. One electron has probability $0.497$ and two have $0.247$. Of the interaction energy $U/8=0.375$ eV, the two-electron part supplies $0.367$ eV, three electrons supply $0.008$ eV, and the one-electron part supplies nothing.

The exact grand canonical state at the same temperature has an interaction energy of $0.056$ eV, so the mean-field value is more than six times too large even by the more lenient standard. The order is not the same everywhere: at $kT=0.1$ eV the strongly polarized Hartree-Fock state has $0.0008$ eV against the exact $0.0020$ eV. As $T\to\infty$ the exact weights depend on $N$ alone, each spin orbital is filled independently with probability $\frac14$, and the exact value also tends to $2U/16=U/8$.

**The false singularity**

The program finds $A''''>0$ at $T_c$, so the polarization starts continuously. Write the expansion as $F=F_0+\alpha y+\beta y^2$ with $y=s^2$, $\alpha=A''/4-U/8$ and $\beta=A''''/192$. Below $T_c$, where $\alpha<0$, the minimum is at $y=-\alpha/2\beta$ and lowers $F$ by $\alpha^2/4\beta$. The heat capacity at fixed mean number is $C=-T\,d^2F/dT^2$. At $T_c$, where $\alpha=0$, the only surviving extra term is

$$\Delta C=T\,\frac{(d\alpha/dT)^2}{2\beta}=T\,\frac{(\partial_TA'')^2/16}{A''''/96}=\frac{6T(\partial_TA'')^2}{A''''} .$$

In the example this is $2.61\,k$. Differentiating the self-consistent energy directly gives $2.89\,k$ just below $T_c$ and $0.28\,k$ just above, the same jump.

No such jump can exist in the exact theory. The dimer has sixteen states, so $Z(T,\mu)$ is a sum of sixteen positive exponentials, and $\ln Z$ is smooth for $T>0$. The chemical potential is fixed by $\langle N\rangle=1$, and since $\partial\langle N\rangle/\partial\mu={\rm Var}(N)/kT>0$, its solution $\mu(T)$ is smooth as well. The exact grand canonical heat capacity is $0.635\,k$ on both sides. The argument uses the finite number of terms and would not carry over to an infinite system.

Hartree-Fock escapes it because its free energy is not the logarithm of one fixed sum. It is the minimum of $F(s)$. That function is smooth in $s$ and $T$ for $|s|<1$ and $T>0$, but the position of its minimum is not: it is $s=0$ above $T_c$ and $s^2=-\alpha/2\beta\propto T_c-T$ just below.

**Neither solution is right at low temperature**

One might keep the symmetric solution and discard the polarized one. At low temperature each fails in its own way.

In the polarized state $N_\uparrow\to1$ and $N_\downarrow\to0$. The filled up level stays at $-t$, while the down levels are raised by $UN_\uparrow/2=U/2$. At $kT=0.05$ eV the four levels are $-1.0$, $0.5$, $1.0$ and $2.5$ eV. In truth an electron with spin down has the same lowest energy, $-t$, as one with spin up. The false shift of $1.5$ eV removes this choice, and with it the entropy $k\ln2$. Accordingly $F_{\rm HF}=-1.0000$ eV against $F_{\rm can}=-1.0347$ eV, and the difference is $0.693\,kT=kT\ln2$. The error vanishes as $T\to0$, which recovers the exact zero-temperature result.

In the symmetric state both bonding spin levels are half filled. Each contributes an entropy $k\ln2$, and the interaction energy is $U/8$, so

$$F_{\rm sym}\to-t+\frac U8-2kT\ln2=-1+0.375-0.0693=-0.694\ {\rm eV}$$

at $kT=0.05$ eV. This is $0.340$ eV above the canonical value, and the false energy $U/8$ survives as $T\to0$. The symmetric branch has no transition, but it has lost the exactness at zero temperature that made the belief attractive.

**Two electrons: a transition in place of a crossover**

With two electrons interaction is real, and Hartree-Fock is not expected to be exact. The false transition appears here too, now as a staggered moment $m$:

$$n_{1\uparrow}=n_{2\downarrow}=\frac{1+m}2,\qquad n_{2\uparrow}=n_{1\downarrow}=\frac{1-m}2 .$$

An up electron feels $Un_{1\downarrow}=U/2-\Delta$ on site 1 and $U/2+\Delta$ on site 2, with $\Delta=Um/2$. Together with the hopping this gives the levels $U/2\mp E$, where $E=\sqrt{t^2+\Delta^2}$. The density difference between site 1 and site 2 is $+\Delta/E$ in the lower level and $-\Delta/E$ in the upper. Mean number two puts $\mu$ midway, at $U/2$, so the occupations differ by $\tanh(E/2kT)$. Self-consistency requires

$$m=\frac{\Delta}{E}\tanh\frac E{2kT}\quad\Rightarrow\quad1=\frac U{2E}\tanh\frac E{2kT}\quad(m\neq0).$$

The right side falls as $E$ grows, and $E\ge t$. A solution with $m\ne0$ therefore exists only if the right side exceeds one at $E=t$. This requires $U>2t$ and $T<T_c$, with

$$kT_c=\frac t{2\,{\rm artanh}(2t/U)}=\frac{1\ {\rm eV}}{2\times0.8047}=0.621\ {\rm eV},$$

or about $7210$ K. As $T\to0$, $E=U/2$ and $m=\sqrt{1-(2t/U)^2}=0.745$.

The heat-capacity jump follows as before. The levels of both spins contribute $-4kT\ln[2\cosh(E/2kT)]$ plus $\mu N=U$. The interaction $U(1-m^2)/2$ has been counted twice and is subtracted once. With $y=\Delta^2$,

$$F=\frac U2+\frac{2y}U-4kT\ln\Big[2\cosh\frac E{2kT}\Big],\qquad F_y=\frac2U-\frac1E\tanh\frac E{2kT}.$$

Setting $F_y=0$ returns the self-consistency condition, and at that point $F$ is the Hartree-Fock free energy. The earlier result for $\Delta C$, with $d\alpha/dT=F_{yT}$ and $2\beta=F_{yy}$, becomes $\Delta C=TF_{yT}^2/F_{yy}$. At $y=0$, with $x=t/2kT_c$,

$$F_{yT}=\frac{{\rm sech}^2x}{2kT_c^2},\qquad F_{yy}=\frac1{2t}\Big[\frac{\tanh x}{t^2}-\frac{{\rm sech}^2x}{2kT_c\,t}\Big].$$

The jump is $2.93\,k$, from $4.37\,k$ down to $1.44\,k$. The exact grand canonical heat capacity at mean number two is $1.215\,k$ on both sides.

The exact moment on each site is zero. What changes with temperature in the exact grand canonical state is the correlation between the sites, $\langle M_1M_2\rangle$ with $M_i=n_{i\uparrow}-n_{i\downarrow}$. It is $-0.80$ at $kT=0.1$ eV, $-0.32$ at $0.6$ eV, $-0.30$ at the Hartree-Fock transition and $-0.20$ at $0.8$ eV. The opposed spins lose their correlation gradually. Part of this correlation needs no broken symmetry. In the symmetric Hartree-Fock state both sites hold spin $\sigma$ only when the bonding and antibonding levels are both filled, so $\langle n_{1\sigma}n_{2\sigma}\rangle=f_bf_a=\frac14[1-\tanh^2(t/2kT)]$, while opposite spins are independent, $\langle n_{1\uparrow}n_{2\downarrow}\rangle=\frac14$. This gives $\langle M_1M_2\rangle=-\frac12\tanh^2(t/2kT)$, which is $-\frac29=-0.22$ at the transition. What that state cannot do is correlate opposite spins, so its interaction energy stays at $U/2$. Fixed moments lower it to $U(1-m^2)/2$, and the self-consistency condition above allows them only for $U>2t$ and $T<T_c$.

**What restores exactness for one electron**

Measured against exactly one electron, the fault lies in the number fluctuations of the trial state, so the remedy is to remove them before minimizing. Fluctuations alone do not produce the false moment, since the exact grand canonical state also fluctuates and has neither a moment nor a transition. What follows restores $F_{\rm can}$, not $F_{\rm gc}$. Projected on one electron, $\exp(-\sum_i\eta_in_i)$ becomes a density matrix with weights $p_i=e^{-\eta_i}/\sum_je^{-\eta_j}$ on the orbitals $\varphi_i$. There are no pairs, so $U$ drops out and

$$F=\sum_ip_ih_{ii}+kT\sum_ip_i\ln p_i .$$

Any one-electron density matrix with positive weights can be written in this form, including the exact thermal one, with $p_i\propto e^{-h_i/kT}$ on the eigenstates of $h$. By the inequality proved above, applied within the one-electron space, that is the minimum. At $kT=0.3$ eV a numerical minimization of the projected form gives $-1.2083$ eV, equal to $F_{\rm can}$, where ordinary thermal Hartree-Fock gave $-1.065$ eV.

Exchange thus removes the interaction of an orbital with itself at any temperature. It does not in general remove the interaction between two different orbitals that are each partly filled (in the dimer this interaction survives between opposite spins), and one electron described by a mean number has such orbitals as soon as $T>0$. The numbers quoted here come from the numerical check.

## Computed results

```
hopping t = 1.0 eV, repulsion U = 3.0 eV
ONE ELECTRON (mean N = 1)
HF transition kTc = 0.38278 eV, Tc = 4442 K
weak-coupling estimate U/8 = 0.3750 eV
occupation per spin at kTc: bonding 0.49476, antibonding 0.00524
HF state at kTc, number sectors:
 N=0: probability 0.25260, interaction 0.00000 eV
 N=1: probability 0.49738, interaction 0.00000 eV
 N=2: probability 0.24745, interaction 0.36726 eV
 N=3: probability 0.00257, interaction 0.00770 eV
 N=4: probability 0.00001, interaction 0.00004 eV
total HF interaction energy at kTc = 0.37500 eV
s = HF polarization; Eint = interaction energy; energies in eV
   kT       s   Eint_HF  Eint_gc     F_HF     F_gc    F_can
0.0500 1.00000  0.00000  0.00001 -1.00000 -1.03466 -1.03466
0.1000 0.99889  0.00083  0.00201 -1.00011 -1.06999 -1.06931
0.2000 0.94540  0.03983  0.02251 -1.01057 -1.15457 -1.13864
0.3000 0.72902  0.17570  0.04488 -1.06473 -1.26264 -1.20833
0.3500 0.48649  0.28625  0.05260 -1.11614 -1.32426 -1.24375
0.3828 0.00000  0.37500  0.05644 -1.15971 -1.36709 -1.26738
0.5000 0.00000  0.37500  0.06452 -1.33569 -1.53402 -1.35565
1.0000 0.00000  0.37500  0.08120 -2.22395 -2.40111 -1.82008
2.0000 0.00000  0.37500  0.14769 -4.30783 -4.43295 -3.01282
HF levels at kT = 0.05 eV: -1.0000 0.5000 1.0000 2.5000 eV
entropy lost by polarized HF at kT = 0.05 eV: 0.69315 k
symmetric HF free energy at kT = 0.05 eV: -0.69431 eV
number-projected minimum at kT = 0.3 eV: -1.20833 eV
HF heat capacity below, above Tc: 2.889, 0.279 k
HF jump from formula: 2.610 k
exact gc heat capacity there: 0.635, 0.635 k
TWO ELECTRONS (mean N = 2)
HF transition kTc = 0.62133 eV, Tc = 7210 K
m = HF staggered moment; corr = exact <M1 M2>, M = n_up - n_down
   kT       m    F_HF/eV  F_gc/eV     corr
0.1000 0.74536  -0.66667 -1.00001 -0.79984
0.3000 0.72595  -0.67501 -1.03773 -0.67400
0.5000 0.54100  -0.78335 -1.23807 -0.41288
0.6000 0.24544  -0.91627 -1.38849 -0.31986
0.6213 0.00000  -0.95313 -1.42355 -0.30349
0.8000 0.00000  -1.30617 -1.74744 -0.20188
1.2000 0.00000  -2.23225 -2.59846 -0.09726
HF heat capacity below, above Tc: 4.369, 1.439 k
HF jump from formula: 2.930 k
exact gc heat capacity there: 1.215, 1.215 k
```
